# Effective diffusion in a one-dimensional rough Gaussian potential, part 2

A particle with position $x$ and probability density $p(x,t)$ diffuses on a line, overdamped, in a static rough potential $U(x)$ at temperature $T$. Its bare diffusion coefficient is $D$, and $\beta=1/kT$. The landscape is stationary and ergodic, with correlation length $\xi$ and Gaussian values of mean zero and standard deviation $\sigma$; $s=\sigma/kT$. Landscape averages are written $\langle\cdot\rangle$, with $A_\pm=\langle e^{\pm\beta U}\rangle$. The flux is

$$
J=-D\left(\partial_x p+\beta U'p\right)=-D\,e^{-\beta U}\,\partial_x\!\left(e^{\beta U}p\right).
\tag{3}
$$

The long-time coefficient is $D_{\rm eff}=D/(A_+A_-)$. For Gaussian values,

$$
\langle e^{\beta U}\rangle=\langle e^{-\beta U}\rangle=e^{\beta^2\sigma^2/2},
\tag{13}
$$

$$
D_{\rm eff}=D\,\exp\!\left[-\left(\frac{\sigma}{kT}\right)^2\right].
\tag{2}
$$

Part (a) of the proof treats a periodic landscape. The stretched coordinate $y(x)=\frac1{A_+}\int_0^x e^{\beta U(x')}\,dx'$ has no drift, and its variance grows as $2D_{\rm eff}t$. Since $y-x$ is bounded, $x$ has the same long-time coefficient. Part (b) closes a random sample of length $L$ into a period; its coefficient $D_L$ tends to $D_{\rm eff}$ as $L\to\infty$.

Remark 2 located the energies that dominate the averages: traps at $-\sigma^2/kT$ in $A_-$, barriers at $+\sigma^2/kT$ in $A_+$.

For a cosine $U=u_0\cos\theta$, with $I_0$ the modified Bessel function,

$$
\langle e^{\pm\beta U}\rangle=\frac1{2\pi}\int_0^{2\pi}e^{\pm\beta u_0\cos\theta}\,d\theta=I_0(\beta u_0),
\qquad D_{\rm eff}=\frac{D}{I_0(\beta u_0)^2}.
\tag{14}
$$

Its variance equals $\sigma^2$ when $u_0=\sqrt2\,\sigma$.

The mean passage time from a reflecting point at $0$ to an absorbing point at $L$ is

$$
\tau(0)=\frac1D\int_0^L e^{\beta U(x)}\,M(x)\,dx,\qquad M(x)=\int_0^xe^{-\beta U(z)}dz ,
\tag{15}
$$

$$
\tau(0)=\frac{A_+A_-}{2D}L^2+o(L^2)=\frac{L^2}{2D_{\rm eff}}+o(L^2).
\tag{16}
$$

The numerical output is listed at the end under "Computed values". Its block A tests part (a) on a periodic potential with two harmonics; `dx` and `dy` are the displacements in $x$ and $y$.

### A smooth background and the mobility

Suppose that a smooth potential $U_0(x)$ is added to the roughness. Choose a window of length $w$ that is long enough to average the roughness, yet so short that $\beta U_0$ and the flux hardly change across it. The following argument holds to leading order in this separation of lengths.

Define $g=e^{\beta(U_0+U)}p$. The flux is $J=-De^{-\beta(U_0+U)}g'$, or

$$
g'=-\frac{J}{D}\,e^{\beta U_0}e^{\beta U}.
$$

Integrate over the window, taking $J$ and $e^{\beta U_0}$ outside because they hardly vary:

$$
\frac{g(x+w)-g(x)}{w}=-\frac{J}{D}\,e^{\beta U_0}A_+ .
\tag{17}
$$

Thus $g$ varies slowly, although $p$ itself is rough. The coarse density $P$ is the average of $p=g\,e^{-\beta U_0}e^{-\beta U}$ over the window, which gives $P=g\,e^{-\beta U_0}A_-$. Solving for $g$ and inserting it into (17) yields

$$
J=-\frac{D}{A_+A_-}\,e^{-\beta U_0}\,\partial_x\!\left(e^{\beta U_0}P\right).
\tag{18}
$$

This is the original flux law with $U$ removed and $D$ replaced by $D_{\rm eff}$.

The numerical output tests it on a smooth barrier of $4\,kT$ covered by 40 cosine ripples of amplitude $1.5\,kT$. The passage time is $2.598$ without ripples and $7.045$ from the full equation, in units of $L^2/D$. The coarse equation, with $D_{\rm eff}$ from (14), gives $7.046$.

For a charge $e$ in a weak uniform field $F$, set $U_0=-eFx$. Then (18) becomes

$$
J=-D_{\rm eff}\,\partial_xP+\frac{eD_{\rm eff}}{kT}\,F\,P .
$$

The coefficient of $FP$ is the mobility,

$$
\mu=\frac{eD_{\rm eff}}{kT}.
\tag{19}
$$

The roughness reduces mobility and diffusion by the same factor, and the Einstein relation survives. This derivation assumes that the potential energy $eFw$ gained across an averaging window is small compared with $kT$.

### How long a sample must be

A finite sample contains a limited selection of traps and barriers, so $D_L$ differs from one sample to another.

**Proposition 1.** Let $C(r)=\langle U(x)U(x+r)\rangle/\sigma^2$ be the normalized correlation, and let $U$ be a Gaussian field, meaning that its values at several points are jointly Gaussian. For $L/\xi$ large compared with $e^{2s^2}$, the variance of $\ln D_L$ is, to leading order in $\xi/L$,

$$
\delta^2=\frac4L\int_{-\infty}^{\infty}\left[\cosh\!\left(s^2C(r)\right)-1\right]dr .
\tag{20}
$$

*Proof.* Write the sample averages of $e^{\pm\beta U}$ as $A_\pm(1+\epsilon_\pm)$. To first order, $\ln D_L=\ln D_{\rm eff}-\epsilon_+-\epsilon_-$, so $\delta^2=\langle(\epsilon_++\epsilon_-)^2\rangle$. Let $a$ and $b$ each be $+1$ or $-1$. Then

$$
\langle\epsilon_a\epsilon_b\rangle=\frac1{L^2}\int_0^L\!\!\int_0^L
\left[\frac{\langle e^{a\beta U(x)+b\beta U(x')}\rangle}{A_aA_b}-1\right]dx\,dx' .
$$

The exponent is Gaussian with variance $s^2(1+1+2abC)$. By (13) its exponential averages to $e^{s^2(1+abC)}$, and division by $A_aA_b=e^{s^2}$ leaves $e^{ab\,s^2C}$. Since $C$ is short-ranged, the double integral is $L$ times the integral over the separation $r$. Two of the four sign pairs have $ab=+1$ and two have $ab=-1$. Their sum is $2e^{s^2C}+2e^{-s^2C}-4=4[\cosh(s^2C)-1]$. $\blacksquare$

For $C(r)=e^{-r^2/2\xi^2}$ and large $s$, the integral comes mainly from small $r$, where $C\simeq1-r^2/2\xi^2$ and $\cosh(s^2C)\simeq\frac12e^{s^2C}$. The Gaussian integral over $r$ then gives

$$
\delta^2\simeq\frac4L\cdot\frac{e^{s^2}}2\int_{-\infty}^{\infty}e^{-s^2r^2/2\xi^2}dr
=\frac{2\sqrt{2\pi}\,\xi}{s\,L}\,e^{s^2}.
\tag{21}
$$

The condition on $L$ in Proposition 1 comes from the energies that carry this variance. The average of $e^{\pm2\beta U}$ is dominated by $U\simeq\pm2\sigma^2/kT$, which lies $2s$ standard deviations from the mean and occurs with a probability of order $e^{-2s^2}$. A sample with $L/\xi$ below about $e^{2s^2}$ usually lacks such values, and (20) and (21) then overestimate the spread of $\ln D_L$, even when they give a small number. At large $s$ they therefore cannot be used to find the length needed for a given spread. The averages $A_\pm$ themselves are dominated by $U\simeq\pm\sigma^2/kT$, only $s$ standard deviations out, with a probability of order $e^{-s^2/2}$. When $s$ is large and $L/\xi$ is not large compared with $e^{s^2/2}$, a few traps and barriers decide the result, and (2) does not predict the coefficient of that sample.

Formula (20) was tested on random fields of length $2000\,\xi$ at $s=1$: the sampled spread of $\ln D_L$ is $0.0428$, and the formula gives $0.0434$.

The Gaussian law itself was tested through the relaxation of random rings. On a ring of length $L$, a slow density wave decays at the rate $D_{\rm eff}(2\pi/L)^2$, so the smallest non-zero decay rates of the rough ring yield the coefficient. Geometric means over four rings of length $10\,000\,\xi$ are:

| $s$ | $D_{\rm eff}/D$ from relaxation | $e^{-s^2}$ | expected spread per ring |
|---|---|---|---|
| 1.0 | 0.3667 | 0.3679 | 0.019 |
| 1.5 | 0.1084 | 0.1054 | 0.049 |
| 2.0 | 0.0191 | 0.0183 | 0.118 |

The mean of four rings should scatter by half the spread in the last column. The relative deviations from $e^{-s^2}$ are at most about 4 %, comparable with that scatter or smaller. Part of them comes from the lattice step of $0.2\,\xi$: equation (24) below, with $c=e^{-0.02}$ for neighbouring lattice points, shows that it raises the coefficient by about 1 % at $s=1.5$ and 2 % at $s=2$.

### Temperature dependence

Suppose that $\sigma$ does not depend on temperature, and consider the ratio $D_{\rm eff}/D$, which leaves out any temperature dependence of $D$. From $\ln(D_{\rm eff}/D)=-\beta^2\sigma^2$, the local activation energy is

$$
E_{\rm a}=-\frac{d}{d\beta}\ln\frac{D_{\rm eff}}{D}=2\beta\sigma^2=\frac{2\sigma^2}{kT}.
\tag{22}
$$

This is the distance between the two energies found in Remark 2: from the typical occupied trap at $-\sigma^2/kT$ to the typical limiting barrier at $+\sigma^2/kT$. On cooling, the particle settles into deeper traps and is held up by rarer, higher barriers, so $E_{\rm a}$ rises. An Arrhenius law would have a constant $E_{\rm a}$.

### Hopping on a chain

In a disordered solid a carrier often hops between localized sites instead of sliding over a smooth landscape. For a single carrier on a one-dimensional chain of such sites, the same method gives the diffusion coefficient and shows when the exponent $s^2$ survives. In a three-dimensional solid the carrier can go round unfavourable sites, and the formulas below do not apply.

**Proposition 2.** Let sites with spacing $a$ have energies $E_i$, and let $w_{i,i+1}$ be the hopping rate from $i$ to $i+1$. Assume nearest-neighbour hops and detailed balance,

$$
g_i\equiv e^{-\beta E_i}w_{i,i+1}=e^{-\beta E_{i+1}}w_{i+1,i}.
$$

Then, with averages over the chain,

$$
D_{\rm eff}=\frac{a^2}{\langle e^{-\beta E}\rangle\,\langle1/g\rangle}.
\tag{23}
$$

*Proof.* Let $R=\langle1/g\rangle$ and define a stretched coordinate by $y_{i+1}-y_i=a/(Rg_i)$. The rates out of site $i$ are $e^{\beta E_i}g_i$ to the right and $e^{\beta E_i}g_{i-1}$ to the left. The drift of $y$ is

$$
e^{\beta E_i}\left[g_i\,\frac{a}{Rg_i}-g_{i-1}\,\frac{a}{Rg_{i-1}}\right]=0 .
$$

Its variance grows at the rate given by the sum of each hopping rate times the squared step:

$$
e^{\beta E_i}\left[g_i\frac{a^2}{R^2g_i^2}+g_{i-1}\frac{a^2}{R^2g_{i-1}^2}\right]
=e^{\beta E_i}\frac{a^2}{R^2}\left[\frac1{g_i}+\frac1{g_{i-1}}\right].
$$

Averaging with the stationary weight $e^{-\beta E_i}/\langle e^{-\beta E}\rangle$ removes the factor $e^{\beta E_i}$ and turns the bracket into $2R$. The result is $2a^2/(R\langle e^{-\beta E}\rangle)$, which equals $2D_{\rm eff}$. On a periodic chain $y_i$ differs from $ia$ by a bounded amount, and the return to the true position follows as in part (a). A long random chain follows as in part (b). $\blacksquare$

*Symmetric rates.* Let $w_{i,j}=w_0e^{-\beta(E_j-E_i)/2}$, and let neighbouring Gaussian energies have the correlation coefficient $c$. Then $1/g_i=e^{\beta(E_i+E_{i+1})/2}/w_0$. The exponent has variance $\frac14s^2(2+2c)=\frac12s^2(1+c)$, so its exponential averages to $e^{s^2(1+c)/4}$. With $\langle e^{-\beta E}\rangle=e^{s^2/2}$,

$$
D_{\rm eff}=a^2w_0\,e^{-s^2(3+c)/4}.
\tag{24}
$$

For a landscape that is smooth on the scale of a hop, $c\to1$ and the exponent becomes $s^2$, as in (2). For uncorrelated energies, $c=0$ and it is $\frac34s^2$. The weighted rate $g_i$ depends on the mean of two independent energies, which fluctuates less than a single one.

*Miller–Abrahams rates.* Here downward hops have the rate $w_0$ and upward hops $w_0e^{-\beta(E_j-E_i)}$, so $1/g_i=e^{\beta\max(E_i,E_{i+1})}/w_0$. For independent energies, set $X=\beta E_i$ and $Y=\beta E_{i+1}$. By symmetry the average of $e^{\max(X,Y)}$ is twice the part with $X>Y$, where it equals $e^X$. Completing the square shows that the weight $e^X$ gives a factor $e^{s^2/2}$ and moves the mean of $X$ to $s^2$. The difference $X-Y$ then has mean $s^2$ and variance $2s^2$, and it is positive with probability $\Phi(s/\sqrt2)$, where $\Phi$ is the standard normal distribution function. Hence

$$
D_{\rm eff}=\frac{a^2w_0\,e^{-s^2}}{2\,\Phi(s/\sqrt2)} .
\tag{25}
$$

The denominator lies between 1 and 2, so the exponent $s^2$ survives without correlations for this hopping rule. At $s=1$, relaxation of a long random chain gives $D_{\rm eff}/(a^2w_0)=0.476$ for symmetric rates and $0.243$ for Miller–Abrahams rates. Equations (24) and (25) give $0.472$ and $0.242$.

### Worked example

Take the round model parameters $\sigma=50$ meV, $T=300$ K, $D=1.0\times10^{-7}\ \mathrm{m^2/s}$, $\xi=2$ nm and $L=100\ \mu\mathrm m$, with a smooth Gaussian landscape and $C(r)=e^{-r^2/2\xi^2}$. The thermal energy is $kT=25.85$ meV, so

$$
s=\frac{50}{25.85}=1.934,\qquad s^2=3.741,\qquad A_+=A_-=e^{s^2/2}=6.49 .
$$

The slowing factor is $A_+A_-=42.1$, and

$$
D_{\rm eff}=\frac{1.0\times10^{-7}}{42.1}=2.37\times10^{-9}\ \mathrm{m^2/s}=2.37\times10^{-5}\ \mathrm{cm^2/s}.
$$

For a classical particle of charge $e$ in a weak field, the mobility follows from (19) with $kT/e=0.02585$ V:

$$
\mu=\frac{2.37\times10^{-9}}{0.02585}=9.2\times10^{-8}\ \mathrm{m^2/(V\,s)} .
$$

Two limits apply to this value. The field must be weak. With $f=eF/kT$, the state of constant flux is $p(x)=(J/D)\int_0^\infty e^{\beta[U(x+r)-U(x)]}e^{-fr}dr$. Since $\langle e^{\beta[U(x+r)-U(x)]}\rangle=e^{s^2[1-C(r)]}$, the drift velocity $J/\langle p\rangle$ of a long sample exceeds the value from (19) by the factor $\left[f\int_0^\infty e^{-fr}e^{-s^2C(r)}dr\right]^{-1}$. For the present parameters this factor is about $1.01$ at $10^5$ V/m and $1.15$ at $10^6$ V/m. At $10^7$ V/m the energy $eF\xi$ gained over one correlation length is 20 meV, comparable with $kT$, the factor is about $3.5$, and (19) fails altogether. The particle must also be classical on the scale of $\xi$. A free electron at 300 K has a thermal wavelength of 4.3 nm, longer than $\xi$, and is not described by this example.

Without roughness the mean passage time would be $(10^{-4})^2/(2\times10^{-7})=0.050$ s. By (16) the roughness multiplies it by $42.1$, which gives $2.1$ s.

Equation (20) gives a spread $\delta=0.047$ at this length, so $D_L$ varies by about 5 % between samples. The same formula puts a spread of 10 % at about $L=22\ \mu\mathrm m$, or $11\,000$ correlation lengths. Both lengths exceed $\xi e^{2s^2}\approx1800\,\xi$, as Proposition 1 requires, but the shorter one only by a factor of six. It is an estimate, because (20) keeps only the first order in the fluctuations. These spreads refer to $D_L$. The passage time of one sample weights traps and barriers according to their position, as (15) shows, and has a different spread.

The local activation energy is $2\times50^2/25.85=193$ meV, almost four times $\sigma$. It changes with temperature as follows:

| $T$ (K) | $s$ | $D_{\rm eff}/D$ | $E_{\rm a}$ (meV) |
|---|---|---|---|
| 250 | 2.321 | 0.0046 | 232 |
| 300 | 1.934 | 0.0237 | 193 |
| 400 | 1.451 | 0.122 | 145 |

An Arrhenius line drawn through the 300 K point with its local slope would predict $\ln(D_{\rm eff}/D)=-3.741-2(1.934)(2.321-1.934)=-5.24$ at 250 K, or $0.0053$. The Gaussian landscape gives $0.0046$. The line misses the term $-(2.321-1.934)^2=-0.15$ in the logarithm, which comes from the deeper traps and higher barriers that matter at the lower temperature.

## Computed values

```
A. Periodic test potential (D = 1, cell length = 1)
D_eff/D from the two averages: 0.4557
t = 0.002 cell^2/D: <dx^2>/2Dt = 0.9650, <dy^2>/2Dt = 0.4560
t = 0.020 cell^2/D: <dx^2>/2Dt = 0.7858, <dy^2>/2Dt = 0.4560
t = 0.200 cell^2/D: <dx^2>/2Dt = 0.5186, <dy^2>/2Dt = 0.4560
t = 1.000 cell^2/D: <dx^2>/2Dt = 0.4685, <dy^2>/2Dt = 0.4560
late slope of <dx^2>/2D: 0.4559
B. Gaussian rings of length 10000 xi, 4 samples each
s = 1.0: D_eff/D from relaxation 0.3667, exp(-s^2) 0.3679, spread per ring 0.019
s = 1.5: D_eff/D from relaxation 0.1084, exp(-s^2) 0.1054, spread per ring 0.049
s = 2.0: D_eff/D from relaxation 0.0191, exp(-s^2) 0.0183, spread per ring 0.118
C. Spread of ln D_eff, s = 1, length 2000 xi: sampled 0.0428, formula 0.0434
D. Uncorrelated hopping chain, s = 1, D_eff/(a^2 w0)
symmetric rates: relaxation 0.4759, formula 0.4724
Miller-Abrahams: relaxation 0.2434, formula 0.2419
E. Barrier 4.0 kT with 40 ripples of amplitude 1.5 kT, passage time in L^2/D
no ripples 2.598, full equation 7.045, coarse-grained 7.046
F. Worked example
sigma = 50 meV, T = 300 K, D = 1.0e-07 m^2/s
xi = 2 nm, sample length = 100 um
kT = 25.852 meV
sigma/kT = 1.9341, (sigma/kT)^2 = 3.7407
<exp(U/kT)> = <exp(-U/kT)> = 6.491
D_eff/D = 0.02374, D/D_eff = 42.13
D_eff = 2.374e-09 m^2/s = 2.374e-05 cm^2/s
mobility e D_eff/kT = 9.182e-08 m^2/(V s)
passage time without roughness = 0.0500 s
passage time with roughness = 2.106 s
local activation energy 2 sigma^2/kT = 193.4 meV
same from numerical slope = 193.4 meV
spread of ln D_eff between samples = 0.047
length for a spread of 0.10 = 22.0 um
cosine roughness of equal variance: D_eff/D = 0.06411
T = 250 K: sigma/kT = 2.321, D_eff/D = 0.00458, 2 sigma^2/kT = 232.1 meV
T = 300 K: sigma/kT = 1.934, D_eff/D = 0.02374, 2 sigma^2/kT = 193.4 meV
T = 400 K: sigma/kT = 1.451, D_eff/D = 0.12195, 2 sigma^2/kT = 145.1 meV
```
